# When k and −k may be merged in Brillouin-zone sums: test program

```python
# When may k and -k be merged in a Brillouin-zone sum?  Hartree atomic units.
# H[B] = p^2/2 + V(r) + B(r).sigma + lam sigma.(grad V x p);  Theta = -i sigma_y K.
# Claims under test: eps(-k;-B) = eps(k;B) always.  eps(-k) = eps(k) for B = 0; for
# lam = 0 with collinear or coplanar B; for inversion-even V,B; for Theta*translation
# symmetry.  It fails at general k for a generic magnet with spin-orbit coupling (SOC)
# lacking these, also if it has Theta*inversion symmetry, and for a generic noncoplanar
# magnet without SOC.
# n_k(r), m_k(r): occupation-weighted charge and spin densities from one k point.
# Part A: 3D plane-wave model, cubic cell a = 2 pi bohr.  Part B: mesh counts.
# Part C: square-lattice Rashba magnet (lattice constant 1),
#   h = -2t(cos kx+cos ky) + lr(sx sin ky - sy sin kx) + D m.sigma, F = Omega + mu N.
import numpy as np, itertools
from fractions import Fraction
from math import gcd
from scipy.constants import alpha, physical_constants
from scipy.special import expit
from scipy.optimize import brentq

MEV = 1e3 * physical_constants['Hartree energy in eV'][0]
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
U = -1j * S[1]
for s in S:
    assert np.allclose(U @ s.conj() @ U.conj().T, -s)
assert np.allclose(U @ U.conj(), -np.eye(2))

# ---------------- Part A ----------------
rng = np.random.default_rng(7)
OFF = 7
ax = np.arange(-OFF, OFF + 1)
GX, GY, GZ = np.meshgrid(ax, ax, ax, indexing='ij')
inside = (abs(GX) <= 2) & (abs(GY) <= 2) & (abs(GZ) <= 2)

def real_field(c0):
    c = rng.normal(size=GX.shape) + 1j * rng.normal(size=GX.shape)
    c = 0.15 * np.exp(-(GX**2 + GY**2 + GZ**2) / 3.0) * c * inside
    c = (c + c[::-1, ::-1, ::-1].conj()) / 2
    c[OFF, OFF, OFF] = c0
    return c

V, b1, b2, b3 = real_field(0.0), real_field(0.2), real_field(0.0), real_field(0.0)
e1, e2, e3 = np.array([[1, 2, 2], [2, 1, -2], [2, -2, 1]]) / 3.0
along = lambda e, b: e[:, None, None, None] * b
inv_even = lambda c: c.real + 0j
inv_odd = lambda c: 1j * c.imag
c2z_even = lambda c: (c + c[::-1, ::-1, :]) / 2
ALLG = np.array(list(itertools.product(range(-4, 5), repeat=3)))
NG = 8
pts = 2 * np.pi / NG * np.array(list(itertools.product(range(NG), repeat=3)))
LAM, ECUT2 = 0.3, 9.6

def hamiltonian(k, Vc, Bc, lam):
    G = ALLG[((k + ALLG)**2).sum(1) <= ECUT2]
    q = k + G
    d = G[:, None, :] - G[None, :, :] + OFF
    pick = lambda c: c[d[..., 0], d[..., 1], d[..., 2]]
    Vm, cr = pick(Vc), np.cross(q[:, None, :], q[None, :, :])
    H = np.kron(np.eye(2), np.diag((q**2).sum(1) / 2) + Vm)
    for a in range(3):
        H = H + np.kron(S[a], pick(Bc[a]) + 1j * lam * Vm * cr[..., a])
    assert abs(H - H.conj().T).max() < 1e-12
    return H, G

def solve(k, Vc, Bc, lam):
    H, G = hamiltonian(k, Vc, Bc, lam)
    eps, C = np.linalg.eigh(H)
    f = expit(-(eps - 0.3) / 0.05)
    u = np.exp(1j * pts @ G.T) @ C.reshape(2, len(G), -1)
    rho = np.einsum('srn,trn->str', u.conj() * f, u)
    n = (rho[0, 0] + rho[1, 1]).real.reshape(NG, NG, NG)
    m = np.einsum('ast,str->ar', S, rho).real.reshape(3, NG, NG, NG)
    return eps[:8], n, m

k0 = np.array([0.21, 0.13, -0.34])
# SOC matrix element: finite-difference gradient of V(r) and real-space quadrature
Gf = np.stack([GX[inside], GY[inside], GZ[inside]], 1)
Vr = lambda r: np.exp(1j * r @ Gf.T) @ V[inside]
assert abs(Vr(pts).imag).max() < 1e-12
h = 1e-4
grad = np.stack([(Vr(pts + h * e) - Vr(pts - h * e)) / (2 * h) for e in np.eye(3)], 1)
Ga, Gb = np.array([1, 1, -1]), np.array([0, 1, 0])
quad = (np.exp(1j * pts @ (Gb - Ga))[:, None] * np.cross(grad, k0 + Gb)).mean(0)
form = 1j * V[tuple(Ga - Gb + OFF)] * np.cross(k0 + Ga, k0 + Gb)
assert abs(form).max() > 1e-3 and abs(quad - form).max() < 1e-7  # O(h^2) difference error

B0 = along(e1, 0 * b1)
Bcol = along(e1, b1)
Bcop = Bcol + along(e2, b2)
Bgen = Bcop + along(e3, b3)
print(f"physical lam = alpha^2/4 = {alpha**2/4:.4e} bohr^2; model lam = {LAM} bohr^2")
print(f"plane waves: k = {k0} 1/bohr, {len(hamiltonian(k0, V, B0, 0)[1])} G vectors")

idn = lambda f: f
flip = lambda f: np.roll(f[..., ::-1, ::-1, ::-1], 1, axis=(-3, -2, -1))
shift = lambda f: np.roll(f, NG // 2, axis=-3)
refl = lambda m: m - 2 * along(e3, np.einsum('a,axyz->xyz', e3, m))
TOL, BIG = 1e-9, 1e-6
print("max |eps(k)-eps(-k)| over the lowest 8 bands:")

def case(name, k, Vc, Bc, lam, allowed, nmap=None, mmap=None):
    a, b = solve(k, Vc, Bc, lam), solve(-k, Vc, Bc, lam)
    asym = abs(a[0] - b[0]).max()
    print(f"  {name}: {asym:.2e} Ha")
    assert (asym < TOL) if allowed else (asym > BIG), name
    if nmap is not None:
        assert abs(b[1] - nmap(a[1])).max() < TOL, name
        assert abs(b[2] - mmap(a[2])).max() < TOL, name
    return a, b

case("B=0, no SOC", k0, V, B0, 0, True, idn, lambda m: -m)
a, b = case("B=0, SOC", k0, V, B0, LAM, True, idn, lambda m: -m)
assert abs(a[2]).max() > BIG and a[0][1] - a[0][0] > BIG
a, b = case("collinear, no SOC", k0, V, Bcol, 0, True, idn, idn)
assert abs(a[2]).max() > BIG
a, b = case("coplanar, no SOC", k0, V, Bcop, 0, True, idn, refl)
assert abs(a[2] - b[2]).max() > BIG
case("noncoplanar, no SOC", k0, V, Bgen, 0, False)
case("collinear, SOC, no inversion", k0, V, Bcol, LAM, False)
a, b = case("noncoplanar, SOC, inversion", k0, inv_even(V), inv_even(Bgen), LAM, True, flip, flip)
assert abs(a[1] - b[1]).max() > BIG
a, b = case("collinear, SOC, Theta*tau", k0, V * (GX % 2 == 0), Bcol * (GX % 2 == 1), LAM,
            True, shift, lambda m: -shift(m))
assert abs(a[1] - b[1]).max() > BIG
a, b = case("collinear, SOC, Theta*inversion", k0, inv_even(V), along(e1, inv_odd(b1)), LAM, False)
assert abs(a[0][0::2] - a[0][1::2]).max() < TOL
Bz = along(np.array([0., 0., 1.]), c2z_even(b1))
case("C2z magnet, SOC, kz=0", k0 * [1, 1, 0], c2z_even(V), Bz, LAM, True)
case("C2z magnet, SOC, kz!=0", k0, c2z_even(V), Bz, LAM, False)
a, b = solve(k0, V, Bgen, LAM), solve(-k0, V, -Bgen, LAM)
print(f"  generic B, SOC, eps(k;B) vs eps(-k;-B): {abs(a[0]-b[0]).max():.2e} Ha")
assert abs(a[0] - b[0]).max() < TOL and abs(a[1] - b[1]).max() < TOL and abs(a[2] + b[2]).max() < TOL
# state-level time reversal and Kramers pairs, B = 0 with SOC
Hp, Gp = hamiltonian(k0, V, B0, LAM)
Hm, Gm = hamiltonian(-k0, V, B0, LAM)
ep, Cp = np.linalg.eigh(Hp)
em, Cm = np.linalg.eigh(Hm)
where = {tuple(g): i for i, g in enumerate(Gp)}
perm = [where[tuple(-g)] for g in Gm]
cp, cm = Cp[:, 0].reshape(2, -1), Cm[:, 0].reshape(2, -1)
tpsi = (U @ cp.conj()[:, perm]).ravel()
assert np.linalg.norm(Hm @ tpsi - ep[0] * tpsi) < TOL
spin = lambda c: np.einsum('sg,ast,tg->a', c.conj(), S, c).real
print("  B=0, SOC, lowest band <sigma>(+k) =", np.round(spin(cp), 4), "(dimensionless)")
print("  B=0, SOC, lowest band <sigma>(-k) =", np.round(spin(cm), 4), "(dimensionless)")
assert abs(spin(cp) + spin(cm)).max() < 1e-6 and np.linalg.norm(spin(cp)) > 1e-2
ek = solve(np.array([0.5, 0, 0]), V, B0, LAM)[0]
assert abs(ek[0::2] - ek[1::2]).max() < TOL

# ---------------- Part B ----------------
for N in itertools.product((1, 2, 3, 4, 5), repeat=3):
    for half in itertools.product((0, 1), repeat=3):
        mesh = set(itertools.product(*[[Fraction(2 * i + s, 2 * n) for i in range(n)]
                                       for n, s in zip(N, half)])) if sum(N) <= 9 else None
        if mesh is None:
            continue
        orbits = {frozenset((k, tuple((-x) % 1 for x in k))) for k in mesh}
        assert set().union(*orbits) == mesh
        nself = int(np.prod([(n % 2 if s else gcd(2, n)) for n, s in zip(N, half)]))
        assert 2 * len(orbits) == int(np.prod(N)) + nself

# ---------------- Part C ----------------
t, lr, D, kT, NEL = 0.05, 0.01, 0.03, 0.01, 0.8
print(f"Rashba magnet: t={t} Ha, lr={lr} Ha, D={D} Ha, kT={kT} Ha, N={NEL} e/cell")

def bands(kx, ky, l, dvec):
    e0 = -2 * t * (np.cos(kx) + np.cos(ky))
    d = np.stack([l * np.sin(ky) + dvec[0], -l * np.sin(kx) + dvec[1], 0 * kx + dvec[2]], 1)
    eps, C = np.linalg.eigh(e0[:, None, None] * np.eye(2) + np.einsum('ka,ast->kst', d, S))
    return eps, np.einsum('ksn,st,ktn->kn', C.conj(), S[1], C).real

def kset(N, mode):
    sg = lambda i: 0 if (2 * i) % N == 0 else (1 if 2 * i < N else -1)
    reps = {}
    for i in range(N):
        for j in range(N):
            orb = {(i, j)}
            if mode in ('plus', 'minus'):
                orb.add((-i % N, -j % N))
            if mode == 'mirror':
                orb.add((i, -j % N))
            sel = min if mode == 'minus' else max
            reps[sel(orb, key=lambda p: (sg(p[0]), sg(p[1])))] = len(orb)
    ij = np.array(list(reps))
    return 2 * np.pi * ij[:, 0] / N, 2 * np.pi * ij[:, 1] / N, np.array(list(reps.values())) / N**2

def zone(ks, l, dvec):
    kx, ky, w = ks
    eps, sy = bands(kx, ky, l, dvec)
    mu = brentq(lambda x: w @ expit(-(eps - x) / kT).sum(1) - NEL, -1, 1, xtol=1e-15)
    F = -kT * w @ np.logaddexp(0, -(eps - mu) / kT).sum(1) + mu * NEL
    return mu, F, w @ (expit(-(eps - mu) / kT) * sy).sum(1)

def first_order(full, l):
    kx, ky, w = full
    mu0 = zone(full, 0.0, (0, D, 0))[0]
    e0 = -2 * t * (np.cos(kx) + np.cos(ky))
    df = expit(-(e0 - D - mu0) / kT) - expit(-(e0 + D - mu0) / kT)
    return 2 * l * np.sum(w * np.clip(np.sin(kx), 0, None) * df)

my, mz, m0 = (0, D, 0), (0, 0, D), (0, 0, 0)
K = {N: {m: kset(N, m) for m in ('full', 'plus', 'minus', 'mirror')} for N in (24, 48, 96)}
kx, ky, _ = K[24]['full']
root = np.sqrt((D - lr * np.sin(kx))**2 + (lr * np.sin(ky))**2)
e0 = -2 * t * (np.cos(kx) + np.cos(ky))
assert abs(bands(kx, ky, lr, my)[0] - np.stack([e0 - root, e0 + root], 1)).max() < 1e-13
dif = bands(kx, 0 * kx, lr, my)[0] - bands(-kx, 0 * kx, lr, my)[0]
assert abs(dif - 2 * lr * np.outer(np.sin(kx), [1, -1])).max() < 1e-13
e = bands(np.array([1, -1]) * np.pi / 2, np.zeros(2), lr, my)[0]
print(f"m=y, k=(+pi/2,0): eps- = {e[0,0]:.4f} Ha, eps+ = {e[0,1]:.4f} Ha")
print(f"m=y, k=(-pi/2,0): eps- = {e[1,0]:.4f} Ha, eps+ = {e[1,1]:.4f} Ha")
print(f"eps-(k)-eps-(-k) = {e[0,0]-e[1,0]:.4f} Ha = {(e[0,0]-e[1,0])*MEV:.1f} meV")
npts = {m: len(K[24][m][2]) for m in K[24]}
print("24x24 mesh, number of points:", npts)
assert 2 * npts['plus'] == 24**2 + gcd(2, 24)**2
print("24x24 mesh: mu (Ha), F (Ha/cell), <sigma_y> per cell (plain weighted sum)")
R = {}
for name, dv in (("m=y", my), ("m=z", mz), ("D=0", m0)):
    for m in (('full', 'plus', 'minus', 'mirror') if name == "m=y" else ('full', 'plus')):
        R[name, m] = zone(K[24][m], lr, dv)
        print(f"  {name} {m:6s}: {R[name,m][0]:.6f}  {R[name,m][1]:.6f}  {R[name,m][2]:+.5f}")
for name in ("m=z", "D=0"):
    assert abs(R[name, 'plus'][1] - R[name, 'full'][1]) < 1e-12
    assert abs(R[name, 'plus'][0] - R[name, 'full'][0]) < 1e-12
    assert abs(R[name, 'full'][2]) < 1e-12 and abs(R[name, 'plus'][2]) > 1e-3
assert np.allclose(R["m=y", 'mirror'], R["m=y", 'full'], rtol=0, atol=1e-12)
assert R["m=y", 'plus'][1] - R["m=y", 'full'][1] > 1e-4
assert R["m=y", 'minus'][1] - R["m=y", 'full'][1] < -1e-4
assert abs(zone(K[24]['full'], lr, (0, -D, 0))[1] - R["m=y", 'full'][1]) < 1e-12
assert abs(zone(K[24]['plus'], 0.0, my)[1] - zone(K[24]['full'], 0.0, my)[1]) < 1e-12
small = 1e-4
odd = (zone(K[24]['plus'], small, my)[1] - zone(K[24]['minus'], small, my)[1]) / 2
ratio = odd / first_order(K[24]['full'], small)
print(f"lr={small} Ha, 24x24: (F+ - F-)/2 over first-order formula = {ratio:.6f}")
assert abs(ratio - 1) < 1e-3  # neglected terms are of relative order lr^2
err = {}
for N in K:
    Ff, Fp, Fm = (zone(K[N][m], lr, my)[1] for m in ('full', 'plus', 'minus'))
    err[N] = Fp - Ff
    fo = first_order(K[N]['full'], lr)
    print(f"{N}x{N}: F = {Ff:.6f}, F+ - F = {Fp-Ff:.6f}, F- - F = {Fm-Ff:.6f} Ha/cell")
    print(f"{N}x{N}: (F+ - F-)/2 = {(Fp-Fm)/2:.6f}, first order = {fo:.6f} Ha/cell")
assert abs(err[96] - err[48]) < 0.05 * abs(err[96])
print(f"96x96: F+ - F = {err[96]*MEV:.2f} meV/cell, F- - F = {(Fm-Ff)*MEV:.2f} meV/cell")
print("done: every assertion held")
```

Printed output:

```
physical lam = alpha^2/4 = 1.3313e-05 bohr^2; model lam = 0.3 bohr^2
plane waves: k = [ 0.21  0.13 -0.34] 1/bohr, 126 G vectors
max |eps(k)-eps(-k)| over the lowest 8 bands:
  B=0, no SOC: 2.61e-15 Ha
  B=0, SOC: 1.05e-15 Ha
  collinear, no SOC: 1.55e-15 Ha
  coplanar, no SOC: 3.00e-15 Ha
  noncoplanar, no SOC: 6.76e-02 Ha
  collinear, SOC, no inversion: 8.79e-02 Ha
  noncoplanar, SOC, inversion: 1.97e-15 Ha
  collinear, SOC, Theta*tau: 1.86e-15 Ha
  collinear, SOC, Theta*inversion: 1.61e-02 Ha
  C2z magnet, SOC, kz=0: 3.39e-15 Ha
  C2z magnet, SOC, kz!=0: 3.27e-03 Ha
  generic B, SOC, eps(k;B) vs eps(-k;-B): 1.75e-15 Ha
  B=0, SOC, lowest band <sigma>(+k) = [-0.8789 -0.463  -0.0223] (dimensionless)
  B=0, SOC, lowest band <sigma>(-k) = [0.8789 0.463  0.0223] (dimensionless)
Rashba magnet: t=0.05 Ha, lr=0.01 Ha, D=0.03 Ha, kT=0.01 Ha, N=0.8 e/cell
m=y, k=(+pi/2,0): eps- = -0.1200 Ha, eps+ = -0.0800 Ha
m=y, k=(-pi/2,0): eps- = -0.1400 Ha, eps+ = -0.0600 Ha
eps-(k)-eps-(-k) = 0.0200 Ha = 544.2 meV
24x24 mesh, number of points: {'full': 576, 'plus': 290, 'minus': 290, 'mirror': 312}
24x24 mesh: mu (Ha), F (Ha/cell), <sigma_y> per cell (plain weighted sum)
  m=y full  : -0.027876  -0.084143  -0.21959
  m=y plus  : -0.027020  -0.082702  -0.17406
  m=y minus : -0.028770  -0.085577  -0.26488
  m=y mirror: -0.027876  -0.084143  -0.21959
  m=z full  : -0.027893  -0.084147  -0.00000
  m=z plus  : -0.027893  -0.084147  +0.04792
  D=0 full  : -0.023514  -0.080794  -0.00000
  D=0 plus  : -0.023514  -0.080794  +0.04932
lr=0.0001 Ha, 24x24: (F+ - F-)/2 over first-order formula = 1.000000
24x24: F = -0.084143, F+ - F = 0.001440, F- - F = -0.001435 Ha/cell
24x24: (F+ - F-)/2 = 0.001437, first order = 0.001441 Ha/cell
48x48: F = -0.084142, F+ - F = 0.001445, F- - F = -0.001440 Ha/cell
48x48: (F+ - F-)/2 = 0.001442, first order = 0.001445 Ha/cell
96x96: F = -0.084142, F+ - F = 0.001446, F- - F = -0.001441 Ha/cell
96x96: (F+ - F-)/2 = 0.001444, first order = 0.001447 Ha/cell
96x96: F+ - F = 39.36 meV/cell, F- - F = -39.21 meV/cell
done: every assertion held
```
